# Oxide-to-silicon selectivity from carbon balances of a fluorocarbon film, part 2

Oxide and silicon are etched through a uniform fluorocarbon film of thickness \(h\) and carbon density \(n_C\). The selectivity \(S\) is the ratio of the oxide etch speed to the silicon etch speed. Ions and reactive fluorine are represented by one activation, of which the film transmits the fraction \(u=e^{-h/\lambda}\). A substrate etches at \(u\) times its bare speed, \(v_{\rm ox}\) or \(v_{\rm Si}\), and \(S_0=v_{\rm ox}/v_{\rm Si}\).

Carbon arrives at the net flux \(D\), taken equal on both materials. The plasma removes it from the film at the flux \(L(1-u)\), and oxygen released from the etching oxide removes it at the flux \(Cu\):

\[
n_C\frac{dh}{dt}=D-L(1-u)\qquad\text{(silicon)},
\]

\[
n_C\frac{dh}{dt}=D-L(1-u)-Cu\qquad\text{(filmed oxide)}.
\]

With \(d=D/L\) and \(a=C/L\), the steady films transmit

\[
u_{\rm Si}=1-d\quad(0<d<1),\qquad
u_{\rm ox}=\frac{1-d}{1-a}\quad(a<d<1).
\]

Bare oxide stays bare for \(d\le a\), and then \(u_{\rm ox}=1\). The steady selectivity is

\[
S=\frac{S_0}{1-\min(a,d)},\qquad 0<d<1 .
\]

These results assume that even a very thin film captures all the oxygen it can use. In the smoother description a film captures the fraction \(1-e^{-h/\ell}\) of the released oxygen, with capture length \(\ell\), and clean oxide becomes a thin residual layer. The time integrations use \(\ell=0.002\) nm.

The example has \(\lambda=1.5\) nm, \(n_C=40\) nm\(^{-3}\), and bare etch rates of 300 nm/min for oxide and 400 nm/min for silicon. With 22 SiO\(_2\) formula units per nm\(^3\) and 0.8 carbon atoms removed per oxygen atom, \(C=176\) nm\(^{-2}\) s\(^{-1}\). In the same unit, the first process point has \(L=220\) and \(D=132\), and the second has \(L=220\) and \(D=198\).

## Growing films, clearing films and finite selectivity

The symbols carried over are these. A film of thickness \(h\) transmits the fraction \(u=e^{-h/\lambda}\) of the etch activation, and the substrate beneath it etches at \(u\) times its bare speed, \(v_{\rm ox}\) or \(v_{\rm Si}\), with \(S_0=v_{\rm ox}/v_{\rm Si}\). The carbon deposition flux is \(D\), the removal flux from a thick film is \(L\), and the removal capacity of oxygen from bare oxide is \(C\); their ratios are \(d=D/L\) and \(a=C/L\). The carbon density of the film is \(n_C\). On oxide with a film,

\[
n_C\frac{dh}{dt}=L\left[(d-1)+(1-a)u\right],
\]

and silicon obeys the same equation with \(a=0\). Bare oxide stays bare if \(d\le a\). For \(0<d<1\) the steady selectivity is \(S_0/[1-\min(a,d)]\).

For \(d>1\) deposition exceeds what the plasma alone can remove from any film, and the question becomes one of time. The balance is nonlinear in \(h\), but it becomes linear in the reciprocal of the transmission,

\[
w=\frac1u=e^{h/\lambda},\qquad w\ge1 .
\]

The chain rule gives \(dw/dt=(w/\lambda)\,dh/dt\). Inserting the balance and using \(wu=1\),

\[
\frac{dw}{dt}=\frac{L}{\lambda n_C}\left[(d-1)w+(1-a)\right].
\]

With the time constant

\[
\tau=\frac{\lambda n_C}{L},
\]

which is the time the full removal flux needs to take away a layer of thickness \(\lambda\), this reads

\[
\tau\frac{dw}{dt}=(d-1)w+1-a .
\]

For \(d\ne1\) the right side vanishes at

\[
w_*=\frac{a-1}{d-1},
\]

and since \((d-1)w_*=a-1\), it equals \((d-1)(w-w_*)\). The difference \(w-w_*\) therefore changes exponentially:

\[
w(t)=w_*+(w_0-w_*)\,e^{(d-1)t/\tau},
\]

where \(w_0\) is the initial value. The solution holds while a film is present. If a film on oxide shrinks to \(w=1\) with \(d\le a\), the surface then stays bare.

The sign of \(d-1\) decides the stability. For \(d<1\) the exponential decays, and a steady film, where one exists, is approached with the time constant \(\tau/(1-d)\) in \(w\). This time is the same on oxide and silicon because \(a\) does not enter it, and it becomes long as \(d\) approaches 1. For \(d>1\) the exponential grows, and a film moves away from \(w_*\).

On silicon \(a=0\), so for \(d>1\) the value \(w_*=-1/(d-1)\) is negative and lies below every possible film. The film grows from any start, and the etch stops. Once \(u\) is small, the balance gives a steady growth speed \((D-L)/n_C\).

On oxide two outcomes are possible. Let \(1<d<a\). A bare surface stays bare, since its oxygen can remove more carbon than arrives. But now \(w_*>1\), so a film of thickness

\[
h_*=\lambda\ln\frac{a-1}{d-1}
\]

also satisfies the steady balance, and it is unstable. A thinner film clears and a thicker one grows until the oxide stops etching. In this window, then, silicon stops while initially clean oxide continues at its full rate.

The reason for the condition \(a>1\) appears when the total carbon loss of a filmed oxide is written as

\[
L(1-u)+Cu=L+(C-L)u .
\]

As the film thickens, \(u\) falls. If \(C<L\), the loss rises, which opposes further growth. If \(C>L\), the loss falls, because the film gains less removal by the plasma than it loses in oxygen from below. Growth then promotes more growth. The strong oxygen supply that permits clean oxide at \(d>1\) is thus also what makes the clean state vulnerable to a film thicker than \(h_*\).

The critical thickness measures this vulnerability. As \(d\) rises toward \(a\), it falls to zero, and very thin films suffice to stop the etch. As \(d\) falls toward 1, it grows without bound, and clean oxide can recover from thicker films. A temporary excess of deposition can therefore have a lasting effect. If \(D\) is raised above \(C\) for long enough to build more than \(h_*\), a return to the original \(D\) does not restore the etch. At fixed parameters the surface has two possible fates, and its history selects between them.

The clearing time of a film with \(1<w_0<w_*\) follows from setting \(w(t)=1\):

\[
1=w_*+(w_0-w_*)e^{(d-1)t/\tau}.
\]

Moving \(w_*\) to the left and changing both signs gives

\[
w_*-1=(w_*-w_0)\,e^{(d-1)t/\tau},
\]

and the logarithm gives

\[
t_{\rm clear}=\frac{\tau}{d-1}\ln\frac{w_*-1}{w_*-w_0}.
\]

The time vanishes for \(w_0=1\) and diverges logarithmically as the initial film approaches the critical one.

For the third process point, keep the film and substrate parameters of the first half, with \(C=176\) and \(D=132\) nm\(^{-2}\) s\(^{-1}\), but halve the removal capacity to \(L=110\) nm\(^{-2}\) s\(^{-1}\). The bare etch speeds are held fixed, which isolates the effect of the film balance; in a reactor the same change could alter them as well. The ratios are \(d=132/110=1.2\) and \(a=176/110=1.6\), inside the window, and

\[
\tau=\frac{1.5\times40}{110}=0.545\ \text{s},\qquad
w_*=\frac{0.6}{0.2}=3 .
\]

The critical film on oxide is \(1.5\ln3=1.65\) nm. A film of 1.2 nm is thinner and should clear. Its initial value is \(w_0=e^{1.2/1.5}=2.226\), so

\[
t_{\rm clear}=\frac{0.545}{0.2}\ln\frac{3-1}{3-2.226}\approx2.59\ \text{s}.
\]

Time integration tested both statements. Films starting 2 % below and 2 % above the critical thickness cleared and grew, respectively. The time for the 1.2 nm film to shrink to 0.03 nm agreed with the solution for \(w(t)\) within 0.1 %. This end point was chosen well above the capture length of 0.002 nm, because with finite capture the film ends in a thin residual layer and does not reach zero. The window itself shrinks when the capture length is not small. For \(\ell=0.3\) nm the oxide at this point etches at 218 nm/min under a film of 0.48 nm, and the window closes at \(d\approx1.29\) instead of 1.6. For \(\ell=0.7\) nm it closes at \(d\approx1.15\), and the oxide stops at this point as well.

The steady selectivity in the window has no finite value, since the silicon rate tends to zero. A real process lasts a finite time, however, and silicon is etched while its protective film is forming. The depth lost is

\[
Z_{\rm Si}(t)=v_{\rm Si}\int_0^t u\,dt'=v_{\rm Si}\int_0^t\frac{dt'}{w(t')} .
\]

For silicon that starts bare, \(w_0=1\) and \(w_*=-1/(d-1)\), so that \(1-w_*=d/(d-1)\). With \(k=(d-1)/\tau\),

\[
w=\frac{d\,e^{kt}-1}{d-1},\qquad
\frac1w=\frac{(d-1)e^{-kt}}{d-e^{-kt}} .
\]

The second expression follows by inverting the first and multiplying numerator and denominator by \(e^{-kt}\). Because

\[
\frac{d}{dt}\ln\left|d-e^{-kt}\right|=\frac{k\,e^{-kt}}{d-e^{-kt}}
\]

and \(d-1=k\tau\), the integrand is \(\tau\) times this derivative. (In the operator \(d/dt\) the letter \(d\) denotes differentiation; elsewhere it is the deposition ratio.) At \(t=0\) the argument of the logarithm is \(d-1\), and hence

\[
Z_{\rm Si}(t)=v_{\rm Si}\tau\ln\frac{d-e^{-(d-1)t/\tau}}{d-1},\qquad d\ne1 .
\]

For \(d<1\) numerator and denominator are both negative and their ratio is positive, so the formula serves on both sides of the threshold.

The long-time limits separate the two cases. For \(0<d<1\) the exponential dominates the numerator, and

\[
Z_{\rm Si}\to v_{\rm Si}\left[(1-d)t+\tau\ln\frac1{1-d}\right].
\]

The first term is the steady rate found before. The second is an extra loss from the start, when the film was thinner than its steady value. For \(d>1\) the exponential vanishes and the loss is finite:

\[
Z_{\rm Si}\to v_{\rm Si}\tau\ln\frac{d}{d-1}.
\]

At \(d=1\) the linear equation for silicon gives \(w=1+t/\tau\), and integration gives \(Z_{\rm Si}=v_{\rm Si}\tau\ln(1+t/\tau)\). The etch rate then tends to zero, yet the depth has no upper limit. A vanishing rate is therefore not enough to guarantee a bounded loss.

At the third process point the limiting loss is

\[
\frac{400}{60}\times0.545\times\ln\frac{1.2}{0.2}\approx6.5\ \text{nm}.
\]

The exponential has decayed long before one minute, so this is also the loss after 60 s. Clean oxide loses 300 nm in that time. The ratio of the depths is \(300/6.515\approx46\), which is large but finite. For a time \(T\) much longer than \(\tau/(d-1)\) it is

\[
\frac{v_{\rm ox}T}{Z_{\rm Si}}\simeq
S_0\,\frac{T/\tau}{\ln[d/(d-1)]},
\]

and it grows in proportion to \(T\). A selectivity quoted for this regime means little without its duration; the silicon loss itself is the more useful number. It is proportional to \(\tau\), and so to \(\lambda n_C/L\) at fixed \(d\): a film that needs less carbon to become opaque protects sooner.

The result assumes bare silicon at the start. This suits silicon uncovered by the removal of clean oxide, provided that the new surface has the same \(D\) and \(L\). If a film is inherited, \(w_0\) is larger. Since \(w(t)\) increases with \(w_0\) at every time, the transmission is then smaller throughout and the loss is reduced.

Beyond the window, for \(d>1\) and \(d>a\), the oxide stops too. If \(a<1\), then \(w_*\) is negative; if \(1<a<d\), it lies between 0 and 1. In both cases every film, and also a bare surface, lies above it and grows. The depth reached in the oxide from a bare start can be found in the same way as for silicon. Write \(w=A+Be^{kt}\) with \(A=w_*\) and \(B=1-w_*=(d-a)/(d-1)\). For \(a\ne1\),

\[
\int_0^\infty\frac{dt}{w}
=\int_0^\infty\frac{e^{-kt}\,dt}{Ae^{-kt}+B}
=-\frac1{kA}\left[\ln(Ae^{-kt}+B)\right]_0^\infty
=-\frac{\ln B}{kA},
\]

where \(A+B=1\) removes the contribution from \(t=0\). Since \(kA=(a-1)/\tau\), the final oxide depth is

\[
Z_{\rm ox}=\frac{v_{\rm ox}\tau}{a-1}\ln\frac{d-1}{d-a}.
\]

For \(a=0\) this has the same form as the silicon result, as it must. For \(a>1\) it diverges when \(d\) falls to \(a\), which is where the window opens and clean oxide can etch indefinitely.

Several conclusions depend on the shared attenuation length. Suppose that silicon etching is attenuated over a length \(\lambda_{\rm Si}\), while film removal and oxide etching keep \(\lambda\). The silicon film balance is unchanged, because it contains no substrate term, so \(e^{-h/\lambda}=1-d\) still holds for \(d<1\). The silicon rate now contains

\[
e^{-h/\lambda_{\rm Si}}=\left(e^{-h/\lambda}\right)^{\lambda/\lambda_{\rm Si}}
=(1-d)^m,\qquad m=\frac{\lambda}{\lambda_{\rm Si}} .
\]

With clean oxide the selectivity becomes \(S_0/(1-d)^m\). With films on both materials it becomes

\[
S=S_0\,\frac{(1-d)^{1-m}}{1-a},\qquad a<d<1 .
\]

The plateau is then no longer flat. It rises with deposition if \(m>1\) and falls if \(m<1\). Even at \(a=0\) a factor \((1-d)^{1-m}\) remains, so a film can select between the substrates without oxygen if it attenuates their etching differently. The statement that oxygen is the source of the gain over \(S_0\) belongs to the case \(m=1\). The unbounded silicon loss at \(d=1\) needs \(m\le1\): the rate there falls as \((1+t/\tau)^{-m}\), and for \(m>1\) the loss approaches \(v_{\rm Si}\tau/(m-1)\).

Unequal deposition has a similar effect. If the ratios are \(d_{\rm ox}\) and \(d_{\rm Si}\), both below 1, clean oxide requires \(d_{\rm ox}\le a\) and gives \(S=S_0/(1-d_{\rm Si})\). When both materials carry films,

\[
S=\frac{S_0}{1-a}\,\frac{1-d_{\rm ox}}{1-d_{\rm Si}} .
\]

Near \(d=1\) the denominator is small, and a slight difference in deposition can then outweigh the contribution of oxygen.

The shared-length model can be checked against film and rate measurements. If the thickness is varied while the bare etch speeds stay fixed, the model requires the logarithm of the etch rate, plotted against film thickness, to fall with the same slope \(-1/\lambda\) on both materials, and the same \(\lambda\) must govern the removal of carbon from the film. Equal slopes alone therefore do not confirm the model. If only the silicon slope differs, the modified formulas apply. If the oxide slope differs from \(-1/\lambda\), the balance for filmed oxide has to be solved again with a separate length in the oxygen term. History can then matter even for \(d<1\). With the length \(\lambda/3\) the oxygen term becomes \(au^3\), and at \(d=0.6\), \(a=0.8\) the balance \(d=1-u+au^3\) has the stable solution \(u=0.5\), a film of 1.04 nm, beside clean oxide. A curved plot means that a single exponential is inadequate, or that the bare etch speeds changed along with the thickness. Mixed layers at the interface, fluorine released inside the film, and fluxes that vary within a narrow feature are also outside the balances used here. They can change \(L\), \(C\) or \(D\) as the film or the feature develops, and the closed solutions for constant parameters then no longer apply. The numerical output below gives the values for the three process points.

## Computed results

```
INPUTS
attenuation length: 1.5 nm
film carbon density: 40 nm^-3
SiO2 formula-unit density: 22 nm^-3
bare oxide etch rate: 300 nm/min
bare silicon etch rate: 400 nm/min
carbon removed per oxygen: 0.8
oxygen carbon-removal capacity C: 176.0 nm^-2 s^-1
bare selectivity S0: 0.750
POINT 1
L, D: 220, 132 nm^-2 s^-1
d, a: 0.600, 0.800
transmission oxide, silicon: 1.000, 0.400
film on oxide: 0.000 nm
film on silicon: 1.374 nm
oxide etch rate: 300.0 nm/min
silicon etch rate: 160.0 nm/min
oxide carbon loss by film removal: 0.0 nm^-2 s^-1
oxide carbon loss by oxygen: 132.0 nm^-2 s^-1
oxygen capacity used: 75.0 %
selectivity: 1.875
POINT 2
L, D: 220, 198 nm^-2 s^-1
d, a: 0.900, 0.800
transmission oxide, silicon: 0.500, 0.100
film on oxide: 1.040 nm
film on silicon: 3.454 nm
oxide etch rate: 150.0 nm/min
silicon etch rate: 40.0 nm/min
oxide carbon loss by film removal: 110.0 nm^-2 s^-1
oxide carbon loss by oxygen: 88.0 nm^-2 s^-1
oxygen capacity used: 100.0 %
selectivity: 3.750
POINT 3
L, D: 110, 132 nm^-2 s^-1
d, a: 1.200, 1.600
time constant tau: 0.5455 s
unstable film factor w*: 3.000
critical oxide film: 1.648 nm
clearing time of 1.2 nm film: 2.587 s
run time: 60 s
oxide removed, clean start: 300.0 nm
silicon removed, bare start: 6.515 nm
limiting silicon loss: 6.515 nm
finite-time selectivity: 46.04
CHECKS
largest steady selectivity error: 0.184 %
simulation capture length: 0.002 nm
error ratio on halving capture length: 1.993
```
